# Debugging a numerical check: Keating's force constants and the shear modulus of silicon

```python
# Keating model of the diamond lattice: result under test
#   C11 = (alpha+3 beta)/a, C12 = (alpha-beta)/a,
#   C44 = 4 alpha beta/(a (alpha+beta)) after internal relaxation, hence
#   R = 2 C44 (C11+C12) / ((C11-C12)(C11+3 C12)) = 1.
# alpha, beta: bond-stretching and bond-bending constants (N/m)
# a: cubic lattice constant (nm); d: bond length (nm); C: elastic constants (GPa)
# zeta: internal-strain parameter, sublattice shift u_z = -zeta*gamma*a/4
# for engineering shear gamma in the xy plane.
# Units: N/m divided by nm is GPa; N/m times nm^2 is 1e-18 J.
import itertools
import numpy as np
from scipy import constants as const
from scipy.linalg import sqrtm

# Rough two-figure values for silicon at room temperature (inputs)
a = 0.54
C11, C12, C44_measured = 170.0, 64.0, 80.0
half_digit = (5.0, 0.5, 0.5)       # rounding half-widths of the three constants
mass_u = 28.0
optical_rough, ta_x_rough = 16.0, 4.5   # rough measured frequencies, THz
temperature = 300.0

bonds = a / 4 * np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
d2 = 3 * a**2 / 16
target = np.where(np.eye(4) > 0, d2, -d2 / 3)   # ideal scalar products


def ratio(c11, c12, c44):
    return 2 * c44 * (c11 + c12) / ((c11 - c12) * (c11 + 3 * c12))


def predicted_c44(c11, c12):
    return (c11 - c12) * (c11 + 3 * c12) / (2 * (c11 + c12))


def stiffness(alpha, beta):
    # weights for a sum over ordered neighbour pairs, including equal pairs
    return 3 / (16 * d2) * np.where(np.eye(4) > 0, alpha, beta)


# Eight-atom periodic cell with explicit neighbour search
fcc = a * np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
sites = np.vstack([fcc, fcc + a / 4])
cell_bonds = np.array([bonds] * 4 + [-bonds] * 4)
neighbour = np.zeros((8, 4), dtype=int)
for i in range(8):
    for s in range(4):
        gap = (sites[i] + cell_bonds[i, s] - sites) / a
        gap -= np.round(gap)
        found = np.where(np.linalg.norm(gap, axis=1) < 1e-6)[0]
        assert len(found) == 1
        neighbour[i, s] = found[0]


def energy_gradient(deformation, shifts, weights):
    u = shifts.reshape(8, 3)
    r = cell_bonds @ deformation.T + u[neighbour] - u[:, None, :]
    misfit = np.einsum('isx,itx->ist', r, r) - target
    energy = np.sum(weights * misfit**2)
    pull = 4 * np.einsum('st,ist,itx->isx', weights, misfit, r)
    gradient = -pull.sum(axis=1)
    np.add.at(gradient, neighbour.ravel(), pull.reshape(-1, 3))
    return energy, gradient.ravel()


def relax(deformation, weights):
    u = np.zeros(24)
    step = 1e-5
    for _ in range(4):
        hessian = np.array([
            (energy_gradient(deformation, u + step * e, weights)[1]
             - energy_gradient(deformation, u - step * e, weights)[1]) / (2 * step)
            for e in np.eye(24)])
        force = energy_gradient(deformation, u, weights)[1]
        u = u - np.linalg.pinv(hessian, rcond=1e-6) @ force
    energy, force = energy_gradient(deformation, u, weights)
    assert np.max(np.abs(force)) < 1e-9
    return energy, u.reshape(8, 3)


uniaxial = np.diag([1.0, 0, 0])
biaxial = np.diag([1.0, 1, 0])
shear = np.array([[0, .5, 0], [.5, 0, 0], [0, 0, 0]])   # gamma = 1


def cell_constants(alpha, beta):
    weights, h = stiffness(alpha, beta), 1e-3
    curvature, shift = [], []
    for pattern in (uniaxial, biaxial, shear):
        runs = [relax(np.eye(3) + sign * h * pattern, weights) for sign in (1, -1)]
        curvature.append((runs[0][0] + runs[1][0]) / (a**3 * h**2))
        rel = [u[4:].mean(axis=0) - u[:4].mean(axis=0) for _, u in runs]
        shift.append((rel[0] - rel[1]) / (2 * h))
    clamped = sum(energy_gradient(np.eye(3) + sign * h * shear, np.zeros(24),
                                  weights)[0] for sign in (1, -1)) / (a**3 * h**2)
    assert np.max(np.abs(shift[0])) < 1e-6 and np.max(np.abs(shift[1])) < 1e-6
    assert np.max(np.abs(shift[2][:2])) < 1e-6
    c11 = curvature[0]
    return np.array([c11, curvature[1] - c11, curvature[2], clamped,
                     -4 * shift[2][2] / a])


def formula_constants(alpha, beta):
    return np.array([(alpha + 3 * beta) / a, (alpha - beta) / a,
                     4 * alpha * beta / (a * (alpha + beta)),
                     (alpha + beta) / a, (alpha - beta) / (alpha + beta)])


alpha = a * (C11 + 3 * C12) / 4
beta = a * (C11 - C12) / 4
numeric = cell_constants(alpha, beta)
for pair in ((alpha, beta), (30.0, 22.0)):
    direct = cell_constants(*pair)
    assert np.allclose(direct, formula_constants(*pair), rtol=2e-4)
    assert abs(ratio(*direct[:3]) - 1) < 5e-4
assert np.allclose(numeric[:2], [C11, C12], rtol=2e-4)
C44_model = predicted_c44(C11, C12)
C44_clamped = (C11 + C12) / 2
zeta = 2 * C12 / (C11 + C12)
assert np.allclose(numeric[2:], [C44_model, C44_clamped, zeta], rtol=2e-4)
assert abs(numeric[2] / numeric[3] - (1 - numeric[4]**2)) < 5e-4


# Dynamical matrix times mass, also valid for a homogeneously strained crystal
def force_matrix(q, r, weights):
    theta = q @ bonds.T
    misfit = r @ r.T - target
    total = np.zeros((len(q), 6, 6), dtype=complex)
    for sign in (1, -1):
        own, other = (slice(0, 3), slice(3, 6))[::sign]
        change = np.zeros((len(q), 4, 3, 6), dtype=complex)
        change[..., own] = -np.eye(3)
        change[..., other] = np.exp(1j * sign * theta)[..., None, None] * np.eye(3)
        part = np.einsum('si,qtix->qstx', sign * r, change)
        slope = part + part.swapaxes(1, 2)
        total += 2 * np.einsum('st,qstx,qsty->qxy', weights, slope.conj(), slope)
        total += 4 * np.einsum('st,qsix,qtiy->qxy', weights * misfit,
                               change.conj(), change)
    return total


weights = stiffness(alpha, beta)
mass = mass_u * const.atomic_mass
q_small = 2 * np.pi / a * 0.002
q_list = np.array([[0, 0, 0], [q_small, 0, 0], [2 * np.pi / a, 0, 0]])
eigen = np.linalg.eigvalsh(force_matrix(q_list, bonds, weights))
wave_moduli = 8 * eigen[1, :3] / (a**3 * q_small**2)
assert np.allclose(wave_moduli, [C44_model, C44_model, C11], rtol=1e-3)
assert np.allclose(eigen[0, 3:], 8 * (alpha + beta), rtol=1e-9)
optical_thz = np.sqrt(eigen[0, 5] / mass) / (2 * np.pi) / 1e12
ta_x_thz = np.sqrt(eigen[2, 0] / mass) / (2 * np.pi) / 1e12

# Rounding box of the inputs; all quantities are monotonic inside it
corners = [(C11 + i * half_digit[0], C12 + j * half_digit[1],
            C44_measured + k * half_digit[2])
           for i, j, k in itertools.product((-1, 1), repeat=3)]
box_ratio = [ratio(*c) for c in corners]
box_c44 = [predicted_c44(c[0], c[1]) for c in corners]
box_clamped = [(c[0] + c[1]) / 2 for c in corners]
R_measured = ratio(C11, C12, C44_measured)
assert min(box_ratio) < 1 < max(box_ratio)
assert min(box_clamped) > C44_measured + half_digit[2]

# Second-neighbour springs, summed over the twelve neighbours of each atom
spring = 1.0
second = np.array([v for v in itertools.product((-1, 0, 1), repeat=3)
                   if np.dot(v, v) == 2]) * a / 2
length2 = np.sum(second**2, axis=1)
tensor = 8 / a**3 * spring / 2 * np.einsum(
    'n,ni,nj,nk,nl->ijkl', 1 / length2, second, second, second, second)
extra = np.array([tensor[0, 0, 0, 0], tensor[0, 0, 1, 1], tensor[0, 1, 0, 1]])
R_spring = ratio(*(np.array([C11, C12, C44_model]) + extra))
assert abs(R_spring - 1) > 1e-3


# Vibrational part of the second derivatives of the free energy density with
# respect to Lagrangian strain, at fixed lattice constant. The vibrations leave
# a stress there as large as these shifts, so the stress-strain coefficients,
# C44 included, shift by different amounts.
def vibrational_energy(lagrangian, mesh):
    line = 4 * np.pi / a * (np.arange(mesh) + 0.5) / mesh
    q = np.array(list(itertools.product(line, repeat=3)))
    deformation = np.real(sqrtm(np.eye(3) + 2 * lagrangian))
    r = bonds @ deformation.T
    r = r + np.array([0, 0, -zeta * a / 4 * 2 * lagrangian[0, 1]])
    values = np.linalg.eigvalsh(force_matrix(q, r, weights))
    assert values.min() > 0
    x = const.hbar * np.sqrt(values / mass) / (2 * const.k * temperature)
    free = const.k * temperature * np.log(2 * np.sinh(x))
    return free.sum() / len(q) / 1e-18


def vibrational_constants(mesh):
    h, curvature = 0.004, []
    middle = vibrational_energy(np.zeros((3, 3)), mesh)
    for pattern in (uniaxial, biaxial, shear):
        outer = (vibrational_energy(h * pattern, mesh)
                 + vibrational_energy(-h * pattern, mesh))
        curvature.append((outer - 2 * middle) / h**2 / (a**3 / 4))
    return np.array([curvature[0], curvature[1] / 2 - curvature[0], curvature[2]])


vib_coarse, vib = vibrational_constants(8), vibrational_constants(12)
mesh_shift = np.max(np.abs(vib - vib_coarse))
assert mesh_shift < 0.2     # below the 0.5 GPa rounding of the input data
R_vib = ratio(*(np.array([C11, C12, C44_model]) + vib))

to_ev = 1e-18 / const.e
print(f"input lattice constant a (rough)        {a:.2f} nm")
print(f"bond length d                           {np.sqrt(d2):.4f} nm")
print(f"input C11, C12, C44 (rough)             {C11:.0f}, {C12:.0f}, {C44_measured:.0f} GPa")
print("rounding half-widths of C11, C12, C44   "
      f"{half_digit[0]:.1f}, {half_digit[1]:.1f}, {half_digit[2]:.1f} GPa")
print(f"input atomic mass (rough)               {mass_u:.0f} u")
print(f"alpha                                   {alpha:.2f} N/m = {alpha*to_ev:.1f} eV/nm^2")
print(f"beta                                    {beta:.2f} N/m = {beta*to_ev:.1f} eV/nm^2")
print(f"beta/alpha                              {beta/alpha:.4f}")
print(f"internal-strain parameter zeta          {zeta:.4f}")
print(f"relaxation factor 1-zeta^2              {1-zeta**2:.4f}")
print(f"sublattice shift u_z at gamma = 0.01    {-zeta*a/4*0.01*1000:.3f} pm")
print(f"C44 clamped, formula                    {C44_clamped:.2f} GPa")
print(f"C44 relaxed, formula                    {C44_model:.2f} GPa")
print(f"C44 clamped, eight-atom cell            {numeric[3]:.2f} GPa")
print(f"C44 relaxed, eight-atom cell            {numeric[2]:.2f} GPa")
print(f"zeta, eight-atom cell                   {numeric[4]:.4f}")
print(f"C44 from transverse sound wave          {wave_moduli[0]:.2f} GPa")
print(f"C11 from longitudinal sound wave        {wave_moduli[2]:.2f} GPa")
print(f"identity ratio R, input constants       {R_measured:.4f}")
print(f"R over rounding box                     {min(box_ratio):.3f} to {max(box_ratio):.3f}")
print(f"relaxed C44 over rounding box           {min(box_c44):.1f} to {max(box_c44):.1f} GPa")
print(f"clamped C44 over rounding box           {min(box_clamped):.1f} to {max(box_clamped):.1f} GPa")
print(f"relaxed C44 relative to input C44       {100*(C44_model/C44_measured-1):+.1f} %")
print(f"clamped C44 relative to input C44       {100*(C44_clamped/C44_measured-1):+.1f} %")
print(f"optical frequency at zone centre, model {optical_thz:.2f} THz")
print(f"optical frequency, rough measured       {optical_rough:.0f} THz")
print(f"transverse acoustic at X, model         {ta_x_thz:.2f} THz")
print(f"transverse acoustic at X, rough measured {ta_x_rough:.1f} THz")
print(f"trial second-neighbour spring           {spring:.1f} N/m")
print(f"its additions to C11, C12, C44          {extra[0]:.2f}, {extra[1]:.2f}, {extra[2]:.2f} GPa")
print(f"model R with this spring                {R_spring:.4f}")
print(f"temperature                             {temperature:.0f} K")
print(f"Lagrangian vib. shifts of C11, C12, C44 {vib[0]:+.2f}, {vib[1]:+.2f}, {vib[2]:+.2f} GPa")
print(f"largest change, mesh 8^3 to 12^3        {mesh_shift:.4f} GPa")
print(f"model R with vibrational shifts         {R_vib:.4f}")
print("no test failed")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 114, in <module>
    assert np.allclose(direct, formula_constants(*pair), rtol=2e-4)
AssertionError
```

Likely cause: The fault was in the program, in how C12 was read off the eight-atom cell. Equal biaxial strain e costs the energy density (C11+C12)e², so its second derivative is 2(C11+C12), but the program subtracted C11 without first halving it and so got C11+2C12 in place of C12. The halving is now done in that one line, with a comment stating the energy density. The physics, the other tested quantities and all tolerances are unchanged.

Repair:

```diff
@@ -97,6 +97,7 @@
     assert np.max(np.abs(shift[2][:2])) < 1e-6
     c11 = curvature[0]
-    return np.array([c11, curvature[1] - c11, curvature[2], clamped,
-                     -4 * shift[2][2] / a])
+    # biaxial energy density is (C11+C12) e^2, so its curvature is 2 (C11+C12)
+    c12 = curvature[1] / 2 - c11
+    return np.array([c11, c12, curvature[2], clamped, -4 * shift[2][2] / a])
 
 
```

The mended program passes:

```
input lattice constant a (rough)        0.54 nm
bond length d                           0.2338 nm
input C11, C12, C44 (rough)             170, 64, 80 GPa
rounding half-widths of C11, C12, C44   5.0, 0.5, 0.5 GPa
input atomic mass (rough)               28 u
alpha                                   48.87 N/m = 305.0 eV/nm^2
beta                                    14.31 N/m = 89.3 eV/nm^2
beta/alpha                              0.2928
internal-strain parameter zeta          0.5470
relaxation factor 1-zeta^2              0.7008
sublattice shift u_z at gamma = 0.01    -0.738 pm
C44 clamped, formula                    117.00 GPa
C44 relaxed, formula                    81.99 GPa
C44 clamped, eight-atom cell            117.00 GPa
C44 relaxed, eight-atom cell            81.99 GPa
zeta, eight-atom cell                   0.5470
C44 from transverse sound wave          81.99 GPa
C11 from longitudinal sound wave        170.00 GPa
identity ratio R, input constants       0.9757
R over rounding box                     0.931 to 1.026
relaxed C44 over rounding box           78.5 to 85.4 GPa
clamped C44 over rounding box           114.2 to 119.8 GPa
relaxed C44 relative to input C44       +2.5 %
clamped C44 relative to input C44       +46.2 %
optical frequency at zone centre, model 16.59 THz
optical frequency, rough measured       16 THz
transverse acoustic at X, model         7.90 THz
transverse acoustic at X, rough measured 4.5 THz
trial second-neighbour spring           1.0 N/m
its additions to C11, C12, C44          7.41, 3.70, 3.70 GPa
model R with this spring                1.0064
temperature                             300 K
Lagrangian vib. shifts of C11, C12, C44 -1.09, -0.66, -0.01 GPa
largest change, mesh 8^3 to 12^3        0.0007 GPa
model R with vibrational shifts         1.0049
no test failed
```
